# A Jastrow Factor Does Not Change the Fixed-Node Energy

A positive Jastrow factor cannot improve the fixed-node diffusion Monte Carlo (DMC) energy of a local Hamiltonian in the limit of zero time step. For a fixed antisymmetric function $D$, a local Hamiltonian, zero time step and infinite population, the trial functions $D$ and $De^{J}$ give the same energy. What does depend on $J$ is the variance, the time-step error and the error made by localising a pseudopotential. A good $J$ reduces them and a bad one increases them; positivity alone guarantees no improvement. If the determinant is re-optimised with $J$ present, its zeros may move, and then the energy changes because the node has changed.

Hartree atomic units are used throughout.

## A pair of electrons with a wrong node

Two electrons in a plane form a spin triplet in a harmonic trap with frequencies $\omega_x=1$ and $\omega_y=1.3$ hartree. With $\mathbf r=\mathbf r_1-\mathbf r_2$ and $\mathbf R_c=(\mathbf r_1+\mathbf r_2)/2$,

$$-\tfrac12(\nabla_1^2+\nabla_2^2)=-\nabla_{\mathbf r}^2-\tfrac14\nabla_{\mathbf R_c}^2,\qquad x_1^2+x_2^2=2X_c^2+\tfrac12x^2 ,$$

and likewise for $y$. The centre of mass therefore separates, and the relative motion obeys

$$H=-\nabla^2+V,\qquad V=\tfrac14(\omega_x^2x^2+\omega_y^2y^2)+\frac1r .$$

The triplet spin function is symmetric, so the relative function must be odd: $\Phi(-\mathbf r)=-\Phi(\mathbf r)$.

The determinant is deliberately built from the wrong orbitals, those of a trap turned by $20^\circ$. Let $u,v$ be the turned axes, with $x=u\cos20^\circ-v\sin20^\circ$ and $y=u\sin20^\circ+v\cos20^\circ$. The orbitals are $g=e^{-(\omega_xu^2+\omega_yv^2)/2}$ and $ug$. Their determinant is $g(1)g(2)(u_2-u_1)$. Since $u_1^2+u_2^2=2U_c^2+u^2/2$, its relative part is, up to a sign,

$$D=u\,e^{-(\omega_xu^2+\omega_yv^2)/4}.$$

The centre-of-mass factor has no zeros and is dropped. The node of $D$ is the line $u=0$.

The fixed-node energy $E_{\rm FN}$ is the lowest energy of $H$ in the half plane $u>0$ for functions that vanish on $u=0$. Inversion maps one half plane onto the other and leaves $H$ unchanged, so both give the same energy. This problem contains no trial function apart from the line itself. Diagonalisation in products of $\sin m\chi$, where $\chi$ is the angle from the node, and radial polynomials gives

$$E_{\rm FN}=2.7897,\qquad E_0=2.7657\ \text{hartree},$$

where $E_0$ is the lowest energy among all odd functions, found in the same way on the full plane. The wrong node costs $0.0240$ hartree, or $0.65$ eV.

Now take $\Psi=De^{J}$ with

$$J=\frac{\kappa r}{1+br},\qquad J'=\frac{\kappa}{(1+br)^2}.$$

To find the local energy $E_L=H\Psi/\Psi$, write $\Psi=uG$. Then $\partial_u\ln G=up$ and $\partial_v\ln G=vq$, with $p=-\omega_x/2+J'/r$ and $q=-\omega_y/2+J'/r$. From $\nabla^2(uG)=u\nabla^2G+2\partial_uG$,

$$E_L=V-\Big[-\tfrac12(\omega_x+\omega_y)+J''+\frac{J'}r+u^2p^2+v^2q^2+2p\Big].$$

As $r\to0$, the bracket contains $\kappa/r$ from $J'/r$ and $2\kappa/r$ from $2p$; its other terms stay finite. Hence $E_L=(1-3\kappa)/r+\text{finite}$, and $\kappa=1/3$ removes the divergence. This is the triplet cusp condition in two dimensions.

Quadrature over $\Psi^2$ gives the variational Monte Carlo (VMC) energy and the variance of $E_L$ without sampling noise. The value $b=0.296$ bohr$^{-1}$ minimises the energy for $\kappa=1/3$ and is kept for the wrong sign:

| $\kappa$ | VMC energy (hartree) | variance (hartree²) |
|---|---|---|
| $0$ | 2.8415 | 0.130 |
| $1/3$ | 2.8179 | 0.035 |
| $-1/3$ | 2.9212 | 0.551 |

The good factor lowers the VMC energy by $2.8415-2.8179=0.0236$ hartree and divides the variance by $3.7$. The wrong-sign factor is just as positive, yet it raises both.

DMC runs with $3000$ walkers and time step $0.02$ hartree$^{-1}$ used drift, diffusion, Metropolis acceptance and reweighting, and rejected moves across $u=0$. After $400$ discarded steps, $4000$ steps gave

$$\kappa=0:\ 2.7906\pm0.0010,\qquad \kappa=\tfrac13:\ 2.7904\pm0.0010\ \text{hartree}.$$

The difference, $0.0002$, is well inside the combined error of $0.0014$. Both results agree with $E_{\rm FN}$ within one error bar and lie far above $E_0$. The gain seen in VMC has disappeared.

The two estimated error bars came out equal although the variances differ. An error bar also depends on how long the fluctuations stay correlated. For $3000\times4000=1.2\times10^7$ independent samples, the variances in the table would give errors of $1.0\times10^{-4}$ and $0.5\times10^{-4}$ hartree, so correlation matters greatly in both runs. Each error bar was estimated from one run cut into $20$ blocks of $200$ steps. It is uncertain by $16\%$ if the blocks are independent, and by more here, since the correlation extends over a number of steps comparable with the block length. These two runs therefore show no reduction of the error bar but cannot exclude one.

## The general statement and its proof

Let $H=-D_0\nabla^2+V$ act on the full configuration, with $V$ local. For electrons $D_0=\tfrac12$; for the relative motion above $D_0=1$. Let $J$ be real, finite, symmetric under exchange of like electrons, and regular enough for the integrations by parts below. Then $e^{J}>0$, so $\Psi=De^{J}$ vanishes where $D$ vanishes and nowhere else. The regions bounded by the node, called pockets, are the same for every such $J$.

Inside a pocket, fixed-node DMC solves

$$\partial_t\Phi=D_0\nabla^2\Phi-(V-E_T)\Phi,\qquad \Phi=0\ \text{on the node},$$

where $E_T$ is a constant energy offset. The walkers sample $f=\Psi\Phi$. Put $\mathbf b=\nabla\ln\Psi$. From $\Phi=f/\Psi$,

$$\nabla\Phi=\frac{\nabla f-f\mathbf b}{\Psi},\qquad
\Psi\nabla^2\Phi=\nabla^2f-\nabla\!\cdot(f\mathbf b)-\mathbf b\cdot\nabla f+fb^2 .$$

Using $\mathbf b\cdot\nabla f=\nabla\!\cdot(f\mathbf b)-f\nabla\!\cdot\mathbf b$ and $\nabla\!\cdot\mathbf b+b^2=\nabla^2\Psi/\Psi$,

$$\partial_tf=D_0\nabla^2f-2D_0\nabla\!\cdot(f\mathbf b)-(E_L-E_T)f,\qquad E_L=V-D_0\frac{\nabla^2\Psi}{\Psi}.$$

Drift and branching both contain $J$, but the substitution is reversible inside the pocket. Dividing $f$ by $\Psi$ restores an equation and a boundary condition without $J$. At long times $\Phi$ approaches the lowest pocket state $\Phi_{\rm FN}$. The measured energy is

$$\frac{\int fE_L}{\int f}=\frac{\int\Phi_{\rm FN}H\Psi}{\int\Phi_{\rm FN}\Psi}=\frac{\int\Psi H\Phi_{\rm FN}}{\int\Psi\Phi_{\rm FN}}=E_{\rm FN}.$$

The boundary term in the middle step is an integral of $\Psi\partial_n\Phi_{\rm FN}-\Phi_{\rm FN}\partial_n\Psi$ over the node, where both functions vanish. Thus the sampled density depends on $J$, while the energy does not. If pockets are inequivalent, $E_{\rm FN}$ means the lowest pocket energy, provided that pocket is populated; this value is also independent of $J$.

Two bounds explain the table. First, $\Psi$ vanishes on the boundary of each pocket, so its energy there is at least that pocket's lowest energy. Averaging over pockets gives $E_{\rm VMC}\ge E_{\rm FN}$. Secondly, the lowest pocket state can be antisymmetrised into an allowed function of the same energy. It does not cancel: odd permutations carry the pocket to one where $D$ has the opposite sign, and an even permutation that returns the pocket to itself leaves its positive ground state unchanged. Therefore

$$E_{\rm VMC}[De^{J}]\ \ge\ E_{\rm FN}[D]\ \ge\ E_0 .$$

A Jastrow factor can narrow the first gap, but cannot change the second. In the trap the first gap fell from $0.0519$ to $0.0282$ hartree, while the second stayed at $0.0240$.

## Variance and the singlet cusp

To study the remaining errors without a nodal error, place a singlet pair on a sphere of radius $R=1$ bohr. Its ground state has no node and depends on the angle $\theta$ between the electrons. The two kinetic operators, each $-\Delta/(2R^2)$, add to $-\Delta_\theta/R^2$. With $r=2R\sin(\theta/2)$ we have $r_\theta=R\cos(\theta/2)$ and $r_{\theta\theta}=-r/4$. Also

$$\cot\theta\,r_\theta=\frac{R\cos\theta}{2\sin(\theta/2)}=\frac{R^2}{r}\Big(1-\frac{r^2}{2R^2}\Big).$$

Inserting these in $\Delta_\theta F=F_{\theta\theta}+\cot\theta\,F_\theta$ gives

$$HF=-\Big(1-\frac{r^2}{4R^2}\Big)F''-\Big(\frac1r-\frac{3r}{4R^2}\Big)F'+\frac Fr .$$

For the trial function $\Psi=1+cr$,

$$E_L=\frac1r+\frac{c}{1+cr}\Big(\frac{3r}{4R^2}-\frac1r\Big).$$

Near $r=0$ this is $(1-c)/r$, so the singlet cusp requires $c=1$. Then $E_L=(1+\tfrac34r)/(1+r)$ at $R=1$, which varies only from $1$ to $0.833$ hartree over the sphere. Its variance is $4.3\times10^{-4}$ hartree².

Without a Jastrow factor, $E_L=1/r$. Put $s=\sin(\theta/2)$, so that the surface average is $\int_0^1(\cdots)\,2s\,ds$. With a cutoff $\epsilon$,

$$\Big\langle\frac1{r^2}\Big\rangle_{s>\epsilon}=\int_\epsilon^1\frac{2s\,ds}{4R^2s^2}=\frac{\ln(1/\epsilon)}{2R^2},$$

which is $2.30$ hartree² for $\epsilon=10^{-2}$ and $4.61$ for $10^{-4}$. The variance is infinite. This logarithm belongs to two dimensions: in three, $\int r^2\,dr/r^2$ converges at $r=0$, so a missing cusp raises the variance but leaves it finite, and the cusp values are $1/2$ for the singlet and $1/4$ for the triplet. In the triplet trap it was finite without the cusp, because $\Psi^2\propto u^2$ suppresses close encounters.

## Time step

Set $K=H-E_L$ and $B=E_L-E$, where $H\Phi=E\Phi$ and $\Phi$ is normalised. The operator $K$ generates drift and diffusion, since $-\Psi K\Psi^{-1}f$ is the sampling equation without its branching term. Suppose that drift-diffusion is carried out exactly and branching is split symmetrically:

$$S=e^{-\tau B/2}e^{-\tau K}e^{-\tau B/2}.$$

As $(K+B)\Phi=0$, exact propagation would give eigenvalue $1$. In $\langle\Phi|S|\Phi\rangle$ the first- and second-order terms are $-\tau\langle K+B\rangle$ and $\tfrac12\tau^2\langle(K+B)^2\rangle$, both zero. The third-order term is $-\tau^3T$, with

$$T=\Big\langle\frac{K^3}6+\frac{BK^2+K^2B}4+\frac{B^2K+KB^2}8+\frac{BKB}4+\frac{B^3}6\Big\rangle.$$

Use $K\Phi=-B\Phi$ and define $k=\langle BKB\rangle$, $\beta=\langle B^3\rangle$. Then $\langle K^3\rangle=k$, $\langle BK^2\rangle=\langle K^2B\rangle=-k$ and $\langle B^2K\rangle=\langle KB^2\rangle=-\beta$, so

$$T=k\Big(\frac16-\frac12+\frac14\Big)+\beta\Big(\frac16-\frac14\Big)=-\frac{k+\beta}{12}=-\frac{\langle B\Phi|H-E|B\Phi\rangle}{12}.$$

Because $(H-E)\Phi=0$,

$$\langle B\Phi|H-E|B\Phi\rangle=-D_0\!\int\!B\,\nabla\!\cdot(\Phi^2\nabla B)=D_0\!\int\!\Phi^2|\nabla E_L|^2 .$$

The eigenvalue of $S$ is thus $1+\tau^3D_0\langle|\nabla E_L|^2\rangle/12$ to this order. Mixing with other states enters later: formally its square is of order $\tau^6$, divided by a level spacing of order $\tau$. That count assumes the higher-order averages are finite; for $c=1$ on the sphere, where $E_L$ is linear in $r$ at $r=0$, the relative correction to the law below is found to be linear in $\tau$, about $-0.35\tau$, rather than of order $\tau^2$. The energy read from the growth rate is $E_\tau=E-\ln\lambda/\tau$, with $\lambda$ this eigenvalue, so

$$E_\tau-E=-\frac{\tau^2}{12}D_0\langle|\nabla E_L|^2\rangle .$$

This leading law needs a finite average. It describes the branching error and not the error of an approximate drift step. At this order a Jastrow factor reduces the error only if it lowers $\langle|\nabla E_L|^2\rangle$, that is, makes $E_L$ flatter on average.

On the sphere $D_0=1$. For $c=1$ the average, over the numerically diagonalised ground state, is $1.476\times10^{-3}$ hartree²/bohr². At $\tau=0.02$ hartree$^{-1}$ the law gives $-(4\times10^{-4}/12)(1.476\times10^{-3})=-4.92\times10^{-8}$ hartree; diagonalising $S$ gives $-4.89\times10^{-8}$. At larger steps, diagonalisation gives these biases in hartree:

| $c$ (bohr$^{-1}$) | $\tau=0.05$ | $\tau=0.10$ |
|---|---|---|
| $0$ | $-3.3\times10^{-3}$ | $-6.3\times10^{-3}$ |
| $1$ | $-3.0\times10^{-7}$ | $-1.2\times10^{-6}$ |
| $-0.3$ | $-5.4\times10^{-3}$ | $-1.04\times10^{-2}$ |

These are biases of the growth-rate energy. The average of $E_L$ over $\Psi$ times the leading eigenfunction of $S$ has its own bias: the same to two figures for $c=1$, but $-4.5\times10^{-3}$ and $-8.5\times10^{-3}$ for $c=0$, and $-9.0\times10^{-3}$ and $-1.8\times10^{-2}$ for $c=-0.3$. Doubling $\tau$ multiplies the tabulated bias by $3.9$ with the cusp and by $1.9$ without a Jastrow factor. In the latter case $|\nabla(1/r)|^2=1/r^4$ makes the average diverge, so the quadratic law does not apply. A rough estimate cuts the integral $\int r\,dr/r^4$ at the diffusion length $r\sim\sqrt\tau$. The average then grows as $1/\tau$ and the bias roughly as $\tau$. This exponent is two-dimensional: in three dimensions the integral is $\int r^2\,dr/r^4$, and the same cut gives a bias of order $\tau^{3/2}$. The estimate misses a slowly growing factor: the magnitude of the bias divided by $\tau$ rises from $0.063$ at $\tau=0.1$ through $0.073$ at $0.025$ to $0.088$ hartree² at $0.00625$. The function with $c=-0.3$ is positive everywhere on the sphere, but is worse than no Jastrow factor.

## Pseudopotential localisation

The energy theorem assumed a local potential. With a nonlocal pseudopotential $V_{\rm NL}$, the locality approximation replaces it by

$$V_L[\Psi]=\Psi^{-1}V_{\rm NL}\Psi .$$

This potential depends on $J$, because $V_{\rm NL}$ does not commute with $e^{J}$. The DMC energy may now depend on $J$ even at zero time step, because the Hamiltonian being solved has changed. If the potential is localised with $D$ alone, $V_L[D]$ contains no $J$ and the energy is again independent of $J$, though a localisation error remains.

On the sphere, let a pseudopotential of strength $W=-0.25$ hartree act on the $s$ channel of each electron. Projection averages over that electron's directions with the other fixed. For a function of $\theta$, each projection gives the surface average $\langle\Psi\rangle$, so

$$V_{\rm NL}\Psi=2W\langle\Psi\rangle,\qquad V_L=2W\frac{\langle\Psi\rangle}{\Psi}.$$

Diagonalisation gives $0.85278$ hartree without the pseudopotential and $0.37073$ with its nonlocal form. For $\Psi=1$, $V_L=2W=-0.5$ is constant, and the localised energy is $0.85278-0.5=0.35278$: an error of $-0.0180$ hartree. For $1+r$ the error is $-0.0004$, and for $1-0.3r$ it is $-0.095$ hartree.

For a nodeless ground state $\Phi$ of the nonlocal problem, the error is second order in the trial error. Let $\Psi=\Phi+\epsilon\eta$. The Hamiltonian with $V_L[\Phi]$ has $\Phi$ as an eigenfunction with the correct energy $E$, since $V_L[\Phi]\Phi=V_{\rm NL}\Phi$. Using $\Psi$ instead adds $\delta V=V_L[\Psi]-V_L[\Phi]$, of order $\epsilon$. With $M=V_L[\Psi]-V_{\rm NL}$, which is Hermitian for real functions and obeys $M\Psi=0$,

$$\langle\Phi|\delta V|\Phi\rangle=\langle\Phi|M|\Phi\rangle=-\epsilon\langle\Phi|M|\eta\rangle=-\epsilon\langle M\Phi|\eta\rangle=\epsilon^2\langle M\eta|\eta\rangle .$$

The first-order energy is therefore $O(\epsilon^2)$, as is the second-order perturbation energy.

The sign on the sphere follows by using normalised $\Phi$ as a variational function for the localised Hamiltonian:

$$E_{\rm loc}\le E+2W\Big[\langle\Psi\rangle\Big\langle\frac{\Phi^2}{\Psi}\Big\rangle-\langle\Phi\rangle^2\Big].$$

For positive $\Psi$, the Cauchy–Schwarz inequality applied to $\sqrt\Psi$ and $\Phi/\sqrt\Psi$ shows that the bracket is not negative. Hence $E_{\rm loc}\le E$ for $W<0$. A lower energy here is no sign of a better trial function: $1-0.3r$ gives the lowest energy of the three and the largest error.

## When the determinant is optimised too

Return to the trap and let the $p$ orbital choose its direction: $\Psi=(c_uu+c_vv)G$. Minimising the VMC energy is a $2\times2$ generalised eigenvalue problem. The envelope and $b$ stay fixed. Here $\alpha$ is the angle between the normal to the node and the $x$ axis:

| trial function | $\alpha$ | $E_{\rm FN}$ (hartree) |
|---|---|---|
| frozen determinant, any allowed $J$ | $20^\circ$ | 2.7897 |
| relaxed without $J$ | $-0.07^\circ$ | 2.76572 |
| relaxed with $J$ | $-2.7^\circ$ | 2.76616 |

Relaxation removes nearly all the nodal error in both cases. The Jastrow factor affects the result indirectly, by changing which determinant minimises the VMC energy. Here, with the envelope held at its $20^\circ$ tilt, its presence makes the final fixed-node energy $0.0004$ hartree higher than relaxation without it. If the tilt of the envelope is optimised as well, the node goes to $\alpha=0$ with and without $J$, and this difference disappears. Within a restricted family of trial functions, minimising $E_{\rm VMC}$ need not minimise $E_{\rm FN}$, so including $J$ in the optimisation does not guarantee a better node. To isolate the effect of a Jastrow factor on a fixed-node energy, the determinant must be held fixed; any change due to a moved node belongs to the determinant.

Numbers in the example were calculated in double precision.
